\section*{Individual levels from one ensemble: two electrons on a ring}

\subsection*{Problem}

Two electrons move on a one-dimensional model semiconductor ring of radius $R=10$ nm, with arc length $x=R\theta$ and external potential $v=0$. The model has an assumed effective mass $m^*=0.1\,m_e$ and an assumed contact repulsion $g\,\delta(x_1-x_2)$ with $g=50$ meV\,nm. With a $2\pi$-periodic delta function,
\begin{equation}
\hat H=-B\left(\frac{\partial^2}{\partial\theta_1^2}+\frac{\partial^2}{\partial\theta_2^2}\right)+\frac{g}{R}\,\delta(\theta_1-\theta_2),
\qquad B=\frac{\hbar^2}{2m^*R^2}.
\end{equation}
The three lowest levels form an ensemble with weights $w_1=0.6$, $w_2=0.1$ and $w_0=1-w_1-w_2$. Each $w_I$ is shared equally among the $d_I$ states of level $I$. The free constant in the Hartree-exchange-correlation (Hxc) potential is fixed by giving that potential the ring average $c=1$ meV.

\begin{enumerate}
\item[(a)] Express each level $E_K$ through the Kohn--Sham (KS) quantities of a single ensemble.
\item[(b)] Find the KS system of the ring, its Hxc energy and the weight derivatives of that energy.
\item[(c)] Extract $E_0$, $E_1$, $E_2$ and the singlet--triplet splitting of the excited levels. Repeat with $w_1=0.3$, $w_2=0.05$.
\end{enumerate}

\subsection*{Solution (a): the extraction formula}

\paragraph{Premises.} Take $N$ electrons with levels $E_0<\dots<E_M$. The independent weights are $w=(w_1,\dots,w_M)$, with $w_0=1-\sum_{I>0}w_I$ and
\begin{equation}
w_0/d_0>w_1/d_1>\dots>w_M/d_M>0 .
\label{eq:order}
\end{equation}
Let $F^w[n]$ be the minimum of the ensemble-averaged kinetic plus interaction energy, taken over orthonormal states that carry these weights and give the density $n$. Let $T_s^w[n]$ be the same minimum without interaction, and define $E_{\mathrm{Hxc}}^w=F^w-T_s^w$. For ordered weights the Gross--Oliveira--Kohn principle gives
\begin{equation}
E^w\equiv\sum_{I\ge0}w_IE_I=\min_n\left\{F^w[n]+\int v\,n\,dx\right\},
\label{eq:gok}
\end{equation}
with the minimum at the ensemble density $n^w$.

Suppose that $F^w$ and $T_s^w$ are differentiable in $w$ at fixed $n$. Suppose also that $n^w$ is the ensemble density of the lowest noninteracting states in a potential $v_s^w=v+v_{\mathrm{Hxc}}^w$, with orbital energies $\varepsilon_p^w$. Group these states, in ascending energy, into sets of $d_0,d_1,\dots$ members. Set $I$ has mean occupations $\nu_{pI}$ and mean energy
\begin{equation}
E_{s,I}=\sum_p\nu_{pI}\,\varepsilon_p^w,\qquad \sum_p\nu_{pI}=N .
\end{equation}

\paragraph{Linearity.} Since $E^w=E_0+\sum_{I>0}w_I(E_I-E_0)$, the slopes are $dE^w/dw_I=E_I-E_0$. Hence, for $K=0,\dots,M$,
\begin{equation}
E_K=E^w+\sum_{I>0}(\delta_{IK}-w_I)\,\frac{dE^w}{dw_I}.
\label{eq:lin}
\end{equation}

\paragraph{Slopes.} Freeze the density at $n^w$ and vary the weights $w'$. By \eqref{eq:gok},
\begin{equation}
F^{w'}[n^w]+\int v\,n^w\,dx-\sum_{I\ge0}w'_IE_I\ \ge\ 0,
\end{equation}
with equality at $w'=w$. By \eqref{eq:order} this minimum is interior, so the derivatives with respect to $w'_I$ vanish there. The same argument holds for noninteracting electrons in the frozen potential $v_s^w$. Thus
\begin{equation}
\left.\frac{\partial F^w[n]}{\partial w_I}\right|_{n^w}=E_I-E_0,\qquad
\left.\frac{\partial T_s^w[n]}{\partial w_I}\right|_{n^w}=E_{s,I}-E_{s,0}.
\end{equation}
Subtracting,
\begin{equation}
\frac{dE^w}{dw_I}=E_{s,I}-E_{s,0}+D_I,\qquad
D_I\equiv\left.\frac{\partial E_{\mathrm{Hxc}}^w[n]}{\partial w_I}\right|_{n=n^w}.
\label{eq:slope}
\end{equation}

\paragraph{Shift.} The KS kinetic energy is $T_s^w=\sum_Iw_IE_{s,I}-\int v_s^w n^w dx$. Insertion in \eqref{eq:gok} gives
\begin{equation}
E^w=\sum_{I\ge0}w_IE_{s,I}+NC^w,\qquad
C^w=\frac1N\left(E_{\mathrm{Hxc}}^w[n^w]-\int v_{\mathrm{Hxc}}^w\,n^w\,dx\right).
\label{eq:lz}
\end{equation}
Add the Levy--Zahariev constant $C^w$ to every orbital energy: $\bar\varepsilon_p^w=\varepsilon_p^w+C^w$. Then $\bar E_{s,I}=E_{s,I}+NC^w$ and $E^w=\sum_Iw_I\bar E_{s,I}$. A constant added to $v_{\mathrm{Hxc}}^w$ raises $\varepsilon_p^w$ and lowers $C^w$ equally, so $\bar\varepsilon_p^w$ is independent of it.

\paragraph{Result.} Insert \eqref{eq:slope} and \eqref{eq:lz} in \eqref{eq:lin}. The shift cancels in differences, and the KS terms collapse:
\begin{equation}
\sum_{I\ge0}w_I\bar E_{s,I}+\sum_{I>0}(\delta_{IK}-w_I)(\bar E_{s,I}-\bar E_{s,0})=\bar E_{s,K}.
\end{equation}
Under the premises above,
\begin{equation}
\boxed{E_K=\bar E_{s,K}+\Delta_K,\qquad \Delta_K=\sum_{I>0}(\delta_{IK}-w_I)\,D_I .}
\label{eq:main}
\end{equation}

\subsection*{Solution (b): the ring}

\paragraph{Interacting states.} Put $\theta=\theta_1-\theta_2$ and $\Psi=e^{iL(\theta_1+\theta_2)/2}f(\theta)$ with integer $L$. Single-valuedness requires $f(\theta+2\pi)=(-1)^Lf(\theta)$. The Schr\"odinger equation becomes
\begin{equation}
-f''+u\,\delta(\theta)f=\frac{\kappa^2}{4}f,\qquad
E=\frac B2\,(L^2+\kappa^2),\qquad u=\frac{g}{2BR},
\end{equation}
where $\kappa$ is real and positive because $g>0$.

Triplets have odd $f$, which vanishes at contact. Hence $f=\sin(k\theta/2)$ and $\kappa=k=1,2,\dots$, with $k\equiv L\pmod 2$.

Singlets have even $f$, and the delta function imposes $f'(0^+)=uf(0)/2$. On $0<\theta<2\pi$ this gives $f=\cos(\kappa\theta/2-\varphi)$ with $\tan\varphi=u/\kappa$. The condition $f(2\pi-\theta)=(-1)^Lf(\theta)$ requires $\kappa\pi-2\varphi=k\pi$, again with $k\equiv L\pmod 2$:
\begin{equation}
\kappa_k=k+\frac2\pi\arctan\frac{u}{\kappa_k},\qquad k=0,1,\dots
\label{eq:root}
\end{equation}
The left side rises with $\kappa_k$ and the right side falls, so each $k$ has one root, with $k<\kappa_k<k+1$.

The data give
\begin{align}
B&=\frac{38.10\ \mathrm{meV\,nm^2}}{0.1\times(10\ \mathrm{nm})^2}=3.810\ \mathrm{meV},\\
u&=\frac{50\ \mathrm{meV\,nm}}{2\times3.810\ \mathrm{meV}\times10\ \mathrm{nm}}=0.6562,
\end{align}
and \eqref{eq:root} yields $\kappa_0=0.5538$, $\kappa_1=1.2980$.

Since $\kappa\ge k$, every state with $(L,k)$ other than $(0,0)$ or $(\pm1,1)$ has $E\ge2B$. As $\kappa_1^2<3$, the three lowest levels are the $L=0$ singlet ($d_0=1$), the $L=\pm1$ triplets ($d_1=6$) and the $L=\pm1$ singlets ($d_2=2$):
\begin{equation}
E_0=\tfrac12B\kappa_0^2,\qquad E_1=B,\qquad E_2=\tfrac12B(1+\kappa_1^2).
\label{eq:levels}
\end{equation}
The weights per state are 0.30, 0.10 and 0.05, which satisfy \eqref{eq:order}.

\paragraph{KS system.} A state of definite $L$ has uniform density, so $n^w=n_u=1/(\pi R)$ for all weights. A constant potential reproduces this density: $v_{\mathrm{Hxc}}^w=c$, with orbitals proportional to $e^{i\ell\theta}$ and $\varepsilon_\ell=B\ell^2+c$ for integer $\ell$. Set 0 has both electrons in $\ell=0$. The eight states with one electron in $\ell=0$ and one in $\ell=\pm1$ form set 1 (triplets) and set 2 (singlets). Therefore
\begin{equation}
E_{s,0}=2c,\qquad E_{s,1}=E_{s,2}=B+2c,\qquad T_s^w[n_u]=B(w_1+w_2).
\end{equation}

\paragraph{Hxc energy.} With $v=0$, $F^w[n_u]=E^w$. Subtracting $T_s^w[n_u]$,
\begin{equation}
E_{\mathrm{Hxc}}^w[n_u]=(1-w_1-w_2)\,J_0+w_2J_2,
\label{eq:hxc}
\end{equation}
where $J_0=B\kappa_0^2/2=0.584$ meV and $J_2=B(\kappa_1^2-1)/2=1.304$ meV. Because $n_u$ does not depend on $w$, the slopes of \eqref{eq:hxc} are the fixed-density derivatives in \eqref{eq:slope}:
\begin{equation}
D_1=-J_0=-0.584\ \mathrm{meV},\qquad D_2=J_2-J_0=0.720\ \mathrm{meV}.
\end{equation}

\subsection*{Solution (c): the levels}

At the given weights $E_{\mathrm{Hxc}}^w=0.306$ meV. With $N=2$ and $\int v_{\mathrm{Hxc}}^w n_u\,dx=2c$,
\begin{equation}
C^w=\tfrac12E_{\mathrm{Hxc}}^w-c=-0.847\ \mathrm{meV},\qquad
\bar\varepsilon_\ell=B\ell^2+\tfrac12E_{\mathrm{Hxc}}^w .
\end{equation}
The constant $c$ has cancelled. The shifted KS energies are
\begin{equation}
\bar E_{s,0}=2\bar\varepsilon_0=0.306\ \mathrm{meV},\qquad
\bar E_{s,1}=\bar E_{s,2}=\bar\varepsilon_0+\bar\varepsilon_{1}=4.116\ \mathrm{meV}.
\end{equation}
With $S=w_1D_1+w_2D_2=-0.278$ meV, the derivative terms are $\Delta_0=-S$, $\Delta_1=D_1-S$ and $\Delta_2=D_2-S$.

The second set of weights also satisfies \eqref{eq:order}. It gives $E_{\mathrm{Hxc}}^w=0.445$ meV and $S=-0.139$ meV. Equation \eqref{eq:main} then yields the levels of the model, each entry rounded separately:

\begin{center}
\begin{tabular}{ccrrr}
\hline
$(w_1,w_2)$ & $K$ & $\bar E_{s,K}$ (meV) & $\Delta_K$ (meV) & $E_K$ (meV)\\
\hline
$(0.6,\ 0.1)$ & 0 & $0.306$ & $0.278$ & $0.584$\\
 & 1 & $4.116$ & $-0.306$ & $3.810$\\
 & 2 & $4.116$ & $0.999$ & $5.114$\\
\hline
$(0.3,\ 0.05)$ & 0 & $0.445$ & $0.139$ & $0.584$\\
 & 1 & $4.255$ & $-0.445$ & $3.810$\\
 & 2 & $4.255$ & $0.860$ & $5.114$\\
\hline
\end{tabular}
\end{center}

Both $\bar E_{s,K}$ and $\Delta_K$ change with the weights. Their sum does not, and each ensemble returns the spectrum \eqref{eq:levels} from which \eqref{eq:hxc} was built.

The first excitation energy is $E_1-E_0=B+D_1=3.226$ meV, below the KS gap $B=3.810$ meV. Sets 1 and 2 have equal KS energies, so the singlet--triplet splitting is a difference of weight derivatives:
\begin{equation}
E_2-E_1=D_2-D_1=1.304\ \mathrm{meV}.
\end{equation}